# Where the Thermal Conductivity of a Dielectric Crystal Peaks: test program

```python
"""
Peak of the lattice thermal conductivity of a Debye crystal rod.

Result under test: with the scattering rate
    1/tau = v/L + B w^2 T exp(-Theta/T),   Theta = theta/b,
the conductivity peaks, for T << theta, where  s(r) (3 + Theta/T) = 3, with
    r = (L/v) B (kB/hbar)^2 T^3 exp(-Theta/T)
and s the heat-weighted mean share of umklapp scattering in the total rate.
With one averaged umklapp rate the peak is explicit:
    T_peak = Theta / (2 W(sqrt(K Theta^3/3)/2)),  W = Lambert function,
    K = (L/v) B (kB/hbar)^2 J6/J4.
Symbols: v sound speed, L rod diameter, w angular frequency, theta Debye
temperature, x = hbar w/(kB T), J4 and J6 = integrals of x^n e^x/(e^x-1)^2.
SI units inside the program.
"""
import numpy as np
from scipy.constants import hbar, k as kB, pi
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# Round model parameters, roughly in the regime of sodium fluoride
speed = 3900.0
atom_density = 8.0e28
diameter = 5.0e-3
umklapp_B = 3.0e-18
b_factor = 3.0
q_debye = (6 * pi**2 * atom_density) ** (1 / 3)
theta = hbar * speed * q_debye / kB
Theta = theta / b_factor
J4 = 4 * pi**4 / 15
J6 = 16 * pi**6 / 21

nodes, node_weights = np.polynomial.legendre.leggauss(400)
u = 0.5 * (nodes + 1)
du = 0.5 * node_weights


def packed_grid(upper):
    """Quadrature points on (0, upper), dense near zero."""
    return upper * u**2, 2 * upper * u * du


def heat_weight(x):
    return x**4 / (4 * np.sinh(x / 2) ** 2)


def scattering_rate(omega, T, L=diameter, activation=Theta, wall=1.0,
                    defect=0.0):
    return (wall * speed / L + umklapp_B * omega**2 * T
            * np.exp(-activation / T) + defect * omega**4)


def conductivity(T, cutoff=True, **options):
    upper = min(theta / T, 60.0) if cutoff else 60.0
    x, dx = packed_grid(upper)
    rate = scattering_rate(x * kB * T / hbar, T, **options)
    prefactor = kB / (2 * pi**2 * speed) * (kB * T / hbar) ** 3
    return prefactor * np.sum(dx * heat_weight(x) / rate)


def mode_sum_conductivity(T, L=diameter):
    """Heat flux from the definition: sum over wavevectors and directions,
    with the Bose function differentiated numerically."""
    q, dq = packed_grid(min(q_debye, 60 * kB * T / (hbar * speed)))
    mu, dmu = np.polynomial.legendre.leggauss(6)
    omega = speed * q
    h = 1e-4 * T

    def bose(temp):
        return 1 / np.expm1(hbar * omega / (kB * temp))

    dn_dT = (bose(T + h) - bose(T - h)) / (2 * h)
    radial = dq * q**2 * hbar * omega * dn_dT / scattering_rate(omega, T, L=L)
    angular = dmu * (speed * mu) ** 2
    return 3 * 2 * pi / (2 * pi) ** 3 * np.sum(np.outer(radial, angular))


def find_peak(function, low=4.0, high=80.0):
    found = minimize_scalar(lambda t: -np.log(function(np.exp(t))),
                            bounds=(np.log(low), np.log(high)),
                            method="bounded", options={"xatol": 1e-9})
    return float(np.exp(found.x))


def umklapp_ratio(T, L=diameter):
    return (L / speed * umklapp_B * (kB / hbar) ** 2 * T**3
            * np.exp(-Theta / T))


x_all, dx_all = packed_grid(60.0)
W_all = dx_all * heat_weight(x_all)


def umklapp_share(r):
    """Mean share s and its derivative with respect to ln r."""
    share = r * x_all**2 / (1 + r * x_all**2)
    weight = W_all / (1 + r * x_all**2)
    weight = weight / weight.sum()
    s = np.sum(weight * share)
    return s, s - 2 * np.sum(weight * share**2) + s**2


# --- integrals and the transport formula against the mode sum
assert abs(W_all.sum() / J4 - 1) < 1e-8
assert abs(np.sum(W_all * x_all**2) / J6 - 1) < 1e-8
for T in (3.0, 16.0, 100.0, 300.0):
    assert abs(conductivity(T) / mode_sum_conductivity(T) - 1) < 1e-5


def wall_limit(T, L=diameter):
    return 2 * pi**2 * kB**4 * L * T**3 / (15 * hbar**3 * speed**2)


assert abs(mode_sum_conductivity(2.0) / wall_limit(2.0) - 1) < 1e-5

# --- rod with diffuse walls: mean free path by averaging over the rod
g, dg = np.polynomial.legendre.leggauss(48)
g, dg = 0.5 * (g + 1), 0.5 * dg
rho = 0.5 * g[:, None, None]                     # diameter = 1
phi = pi * g[None, :, None]
polar = 0.5 * pi * g[None, None, :]
in_plane = (-rho * np.cos(phi)
            + np.sqrt(0.25 - (rho * np.sin(phi)) ** 2))
average = (2 * g * dg)[:, None, None] * dg[None, :, None] \
    * (0.5 * pi * dg)[None, None, :]
flux_weight = 3 * average * np.cos(polar) ** 2 * np.sin(polar)
path = in_plane / np.sin(polar)
rod_length = np.sum(flux_weight * path)
assert abs(rod_length - 1) < 1e-3

# --- umklapp threshold: random collisions obeying both conservation laws,
# with the final phonon not confined to the first zone. This samples the bound
# q1 + q2 >= G/2. With one sound speed and all three phonons in the first
# zone, umklapp has essentially no phase space; real crystals allow it
# through branches of unequal speed.
rng = np.random.default_rng(1)
count = 400000
dirs = rng.normal(size=(2, count, 3))
dirs /= np.linalg.norm(dirs, axis=2, keepdims=True)
part = rng.random(count)[:, None]
joint = part * dirs[0] + (1 - part) * dirs[1]
along = joint[:, 2]                              # G is the unit vector z
size2 = np.sum(joint**2, axis=1)
total_q = 1 / (along + np.sqrt(along**2 + 1 - size2))
final_q = total_q[:, None] * joint - np.array([0.0, 0.0, 1.0])
ok = total_q < 10
assert np.allclose(np.linalg.norm(final_q[ok], axis=1), total_q[ok],
                   rtol=1e-6)
lowest_sum = total_q.min()
assert 0.5 - 1e-9 <= lowest_sum < 0.52
lattice_a = (8 / atom_density) ** (1 / 3)        # rock-salt cube, 8 atoms
threshold_K = hbar * speed * (np.sqrt(3) * pi / lattice_a) / kB

# --- peak: direct maximization against the peak condition
T_peak = find_peak(mode_sum_conductivity)
T_condition = brentq(lambda T: umklapp_share(umklapp_ratio(T))[0]
                     * (3 + Theta / T) - 3, 5.0, 60.0)
assert abs(T_peak / T_condition - 1) < 1e-4
scan = np.array([conductivity(T) for T in np.geomspace(0.5, 1000, 400)])
assert np.sum(np.diff(np.sign(np.diff(scan))) != 0) == 1
r_peak = umklapp_ratio(T_condition)
s_peak, ds_peak = umklapp_share(r_peak)
m_peak = 3 + Theta / T_condition
kappa_peak = conductivity(T_peak)

# --- averaged rate: explicit peak against direct maximization


def averaged_conductivity(T, L=diameter):
    return wall_limit(T, L) / (1 + umklapp_ratio(T, L) * J6 / J4)


K_const = diameter / speed * umklapp_B * (kB / hbar) ** 2 * J6 / J4
lambert_argument = 0.5 * np.sqrt(K_const * Theta**3 / 3)
T_explicit = Theta / (2 * lambertw(lambert_argument).real)
T_averaged = find_peak(averaged_conductivity)
assert abs(T_explicit / T_averaged - 1) < 1e-4
assert abs(T_explicit / T_peak - 1) < 0.10

# --- fast normal processes: solve the linear Boltzmann equation with the wall
# rate held at v/L. This is a limit of the equation, not of a real rod: there
# fast normal collisions also keep phonons from the walls, and kappa can rise.
resistive = 1 + r_peak * x_all**2


def with_normal(rate):
    matrix = np.diag(resistive + rate) \
        - rate * np.outer(np.ones(len(x_all)), W_all / W_all.sum())
    effective_time = np.linalg.solve(matrix, np.ones(len(x_all)))
    return np.sum(W_all * effective_time) / W_all.sum()


no_normal, some_normal, fast_normal = map(with_normal, (0.0, 1.0, 1e6))
assert abs(no_normal * wall_limit(T_condition) / kappa_peak - 1) < 1e-5
assert abs(fast_normal * (1 + r_peak * J6 / J4) - 1) < 1e-4
assert fast_normal < some_normal < no_normal

# --- size dependence of the peak
step = 1.05
slope_direct = np.log(
    find_peak(lambda T: mode_sum_conductivity(T, diameter * step))
    / find_peak(lambda T: mode_sum_conductivity(T, diameter / step))
) / (2 * np.log(step))
slope_formula = -ds_peak * m_peak / (ds_peak * m_peak**2
                                     - s_peak * Theta / T_condition)
assert abs(slope_direct / slope_formula - 1) < 0.01
slope_avg_direct = np.log(
    find_peak(lambda T: averaged_conductivity(T, diameter * step))
    / find_peak(lambda T: averaged_conductivity(T, diameter / step))
) / (2 * np.log(step))
slope_avg = -1 / (2 + Theta / T_explicit)
assert abs(slope_avg_direct / slope_avg - 1) < 0.01

# --- causes: take away the walls, then take away the activation
no_wall = [conductivity(T, wall=0.0) for T in np.geomspace(5, 1000, 100)]
assert np.all(np.diff(no_wall) < 0)
fitted_activation = np.log(conductivity(12.0, wall=0.0)
                           / conductivity(20.0, wall=0.0)) / (1/12 - 1/20)
assert abs(fitted_activation / Theta - 1) < 1e-4
hot = 100 * theta
hot_law = kB**2 * theta / (2 * pi**2 * speed * hbar * umklapp_B * hot)
assert abs(conductivity(hot, wall=0.0) / hot_law - 1) < 0.01
flat = [conductivity(T, cutoff=False, activation=0.0)
        for T in np.geomspace(2, 100, 80)]
assert np.all(np.diff(flat) > 0)
T_flat = find_peak(lambda T: conductivity(T, activation=0.0), 4, 300)
kappa_flat = conductivity(T_flat, activation=0.0)
fall_flat = conductivity(2 * T_flat, activation=0.0) / kappa_flat
fall_real = conductivity(2 * T_peak) / kappa_peak
assert fall_flat > 0.85 and fall_real < 0.3

# --- neglected effects, sized for the example
mass_Na, mass_F, mass_Li = 22.99, 19.00, 6.94
mean_mass = 0.5 * (mass_Na + mass_F)


def impurity_peak(fraction):
    disorder = fraction * ((mass_Na - mass_Li) / mean_mass) ** 2
    strength = disorder / (atom_density * 4 * pi * speed**3)
    T = find_peak(lambda t: conductivity(t, defect=strength))
    return T, conductivity(T, defect=strength)


log_p = np.linspace(np.log(1e-4), np.log(1e7), 110)
rod_factor = np.array([np.sum(flux_weight * -np.expm1(-p * path)) / p
                       for p in np.exp(log_p)])
assert abs(rod_factor[0] - 1) < 2e-3
assert abs(rod_factor[-1] * np.exp(log_p[-1]) - 1) < 2e-3
rod_curve = CubicSpline(log_p, np.log(rod_factor))


def rod_conductivity(T):
    p = np.clip(umklapp_ratio(T) * x_all**2, 1e-4, 1e7)
    return wall_limit(T) * np.sum(W_all * np.exp(rod_curve(np.log(p)))) / J4


T_rod = find_peak(rod_conductivity)
T_b2 = find_peak(lambda T: conductivity(T, activation=theta / 2))
carrier = W_all / (1 + r_peak * x_all**2)
mean_x = np.sum(carrier * x_all) / carrier.sum()
slowing = 1 - np.cos(0.5 * pi * mean_x * T_peak / theta)

print(f"sound speed: {speed/1e3:.1f} km/s")
print(f"atom density: {atom_density:.1e} 1/m^3")
print(f"rod diameter L: {diameter*1e3:.1f} mm")
print(f"umklapp constant B: {umklapp_B:.1e} s/K")
print(f"b: {b_factor:.0f}")
print(f"Debye temperature: {theta:.1f} K")
print(f"activation temperature Theta: {Theta:.1f} K")
print(f"rod mean free path / diameter: {rod_length:.4f}")
print(f"lowest sampled (q1+q2)/G: {lowest_sum:.4f}")
print(f"umklapp threshold, both phonons: {threshold_K:.0f} K")
print(f"J4: {J4:.3f}, J6: {J6:.2f}, J6/J4: {J6/J4:.2f}")
print(f"peak, direct maximization: {T_peak:.3f} K")
print(f"peak, from condition: {T_condition:.3f} K")
print(f"Theta/T at peak: {Theta/T_peak:.3f}")
print(f"3 + Theta/T at peak: {m_peak:.3f}")
print(f"r at peak: {r_peak:.5f}")
print(f"umklapp share s at peak: {s_peak:.4f}")
print(f"wall-limited kappa at peak: {wall_limit(T_peak):.0f} W/(m K)")
print(f"F at peak: {kappa_peak/wall_limit(T_peak):.4f}")
print(f"kappa at peak: {kappa_peak:.0f} W/(m K)")
print(f"K: {K_const:.4f} 1/K^3")
print(f"Lambert argument: {lambert_argument:.2f}")
print(f"Lambert W: {lambertw(lambert_argument).real:.4f}")
print(f"peak, explicit formula: {T_explicit:.3f} K")
print(f"explicit minus direct: {100*(T_explicit/T_peak-1):.2f} %")
print(f"averaged umklapp/wall rate: {3*T_explicit/Theta:.4f}")
for T in (2.0, 5.0, 10.0, 20.0, 30.0, 50.0, 100.0, 300.0):
    print(f"kappa at {T:.0f} K: {conductivity(T):.4g} W/(m K)")
for L in (0.5e-3, 5e-3, 50e-3):
    T = find_peak(lambda t: conductivity(t, L=L))
    print(f"L {L*1e3:.1f} mm: peak {T:.2f} K, "
          f"{conductivity(T, L=L):.3g} W/(m K)")
print(f"dlnT/dlnL direct: {slope_direct:.4f}")
print(f"dlnT/dlnL formula: {slope_formula:.4f}")
print(f"dlnT/dlnL averaged rate: {slope_avg:.4f}")
print(f"activation from no-wall kappa: {fitted_activation:.1f} K")
print(f"no activation: maximum at {T_flat:.1f} K")
print(f"no activation: maximum {kappa_flat:.1f} W/(m K)")
print(f"no activation: kappa(2T)/kappa(T) {fall_flat:.3f}")
print(f"with activation: kappa(2T)/kappa(T) {fall_real:.4f}")
for ppm in (1, 10):
    T, value = impurity_peak(ppm * 1e-6)
    print(f"Li {ppm} ppm of atoms: {T:.2f} K, {value:.0f} W/(m K)")
print(f"fast normal, wall rate fixed at v/L: peak {averaged_conductivity(T_averaged):.0f} W/(m K)")
print(f"true rod: {T_rod:.2f} K, {rod_conductivity(T_rod):.0f} W/(m K)")
print(f"b = 2 instead of 3: peak {T_b2:.2f} K")
print(f"mean x of heat carriers at peak: {mean_x:.2f}")
print(f"slowing by sine dispersion, branch ending at q_debye: {100*slowing:.1f} %")
print("success")
```

It prints:

```
sound speed: 3.9 km/s
atom density: 8.0e+28 1/m^3
rod diameter L: 5.0 mm
umklapp constant B: 3.0e-18 s/K
b: 3
Debye temperature: 500.3 K
activation temperature Theta: 166.8 K
rod mean free path / diameter: 1.0000
lowest sampled (q1+q2)/G: 0.5003
umklapp threshold, both phonons: 349 K
J4: 25.976, J6: 732.49, J6/J4: 28.20
peak, direct maximization: 16.900 K
peak, from condition: 16.900 K
Theta/T at peak: 9.868
3 + Theta/T at peak: 12.868
r at peak: 0.01649
umklapp share s at peak: 0.2331
wall-limited kappa at peak: 64695 W/(m K)
F at peak: 0.7299
kappa at peak: 47222 W/(m K)
K: 1.8590 1/K^3
Lambert argument: 847.66
Lambert W: 5.1111
peak, explicit formula: 16.315 K
explicit minus direct: -3.47 %
averaged umklapp/wall rate: 0.2935
kappa at 2 K: 107.2 W/(m K)
kappa at 5 K: 1675 W/(m K)
kappa at 10 K: 1.34e+04 W/(m K)
kappa at 20 K: 3.569e+04 W/(m K)
kappa at 30 K: 5599 W/(m K)
kappa at 50 K: 702.3 W/(m K)
kappa at 100 K: 125.5 W/(m K)
kappa at 300 K: 21.11 W/(m K)
L 0.5 mm: peak 21.04 K, 8.45e+03 W/(m K)
L 5.0 mm: peak 16.90 K, 4.72e+04 W/(m K)
L 50.0 mm: peak 14.06 K, 2.87e+05 W/(m K)
dlnT/dlnL direct: -0.0867
dlnT/dlnL formula: -0.0867
dlnT/dlnL averaged rate: -0.0818
activation from no-wall kappa: 166.8 K
no activation: maximum at 46.9 K
no activation: maximum 25.6 W/(m K)
no activation: kappa(2T)/kappa(T) 0.944
with activation: kappa(2T)/kappa(T) 0.0679
Li 1 ppm of atoms: 17.21 K, 42338 W/(m K)
Li 10 ppm of atoms: 17.89 K, 28947 W/(m K)
fast normal, wall rate fixed at v/L: peak 44993 W/(m K)
true rod: 16.98 K, 45531 W/(m K)
b = 2 instead of 3: peak 22.92 K
mean x of heat carriers at peak: 4.28
slowing by sine dispersion, branch ending at q_debye: 2.6 %
success
```
